**Depolarisation on a square dipole lattice: lattice sum, stability and a Cs/GaAs example**

The program examines p = p0/(1 + S a n^(3/2)), where p0 is the isolated normal moment, p the moment in the layer, a the polarisability volume, n the areal density and S the square-lattice sum of 1/r³. It asserts that direct summation with a tail correction agrees with the Bessel-function series; both print S = 9.03362. It also asserts that finite islands with freely varying moments extrapolate to the formula: the output gives p/p0 = 0.49958 against 0.49957. A scan over wavevectors confirms that the alternating pattern is the softest normal mode, which limits a n^(3/2) to 0.378 as long as the moments stay normal. If the polarisability is isotropic, and substrate images are left out, an in-plane mode fails first, near a n^(3/2) = 0.196, at a density below that of largest affinity drop. Further assertions cover the dipole field, the potential step of a dipole sheet, the density of largest affinity drop, the dielectric image conditions and the leading thermal correction. For rough caesium-on-GaAs inputs the divisor is 2.00 and the affinity drop is 3.40 eV, instead of 6.80 eV without depolarisation. Images of the neighbours in the substrate reduce the drop to 2.94 eV, and random half filling reduces it to 2.95 eV, each taken separately.

## Program and output

```python
"""
Result under test: on an infinite square lattice of identical normal point dipoles
    p = p0 / (1 + S * a * n**1.5),   S = sum' (i^2 + j^2)^(-3/2) = 9.0336
p0: isolated moment, a: polarisability volume, n: areal density (one per side^2).
Units: nm, e nm, V, eV. Lattice sums are in units of the lattice side.
The electron affinity falls by e*n*p/eps0 when p points out of the surface.
"""
import numpy as np
from scipy import constants as const
from scipy import fft
from scipy.optimize import minimize_scalar
from scipy.special import kv, zeta


def neighbours(half_width):
    """Coordinates of all sites of a square patch except the origin."""
    line = np.arange(-half_width, half_width + 1, dtype=float)
    x, y = np.meshgrid(line, line, indexing="ij")
    keep = (x != 0) | (y != 0)
    return x[keep], y[keep]


def outer_tail(half_width):
    """Integral of r^-3 outside the square patch."""
    return 4 * np.sqrt(2) / (half_width + 0.5)


def solve_moments(occupied, coupling, sweeps):
    """Solve m_i + coupling * sum_j m_j/r_ij^3 = 1 on the occupied sites."""
    width = occupied.shape[0]
    size = 2 * width
    offset = np.fft.fftfreq(size, 1 / size)
    r2 = offset[:, None]**2 + offset[None, :]**2
    r2[0, 0] = np.inf
    kernel_hat = fft.rfft2(r2**-1.5)
    moments = occupied.astype(float)
    for _ in range(sweeps):
        spectrum = fft.rfft2(moments, s=(size, size)) * kernel_hat
        field = fft.irfft2(spectrum, s=(size, size))[:width, :width]
        residual = occupied * (1 - moments - coupling * field)
        moments = moments + 0.5 * residual
    assert np.abs(residual).max() < 1e-6
    return moments


# ---- field of a normal dipole, by differentiating its potential ----
def dipole_potential(r, z):
    return z / (r*r + z*z)**1.5


step = 1e-4
for r, z in [(1.0, 0.0), (1.7, 0.0), (1.0, 0.7), (2.0, 1.1)]:
    numeric = -(dipole_potential(r, z + step) - dipole_potential(r, z - step)) / (2*step)
    distance = np.hypot(r, z)
    assert abs(numeric - (3*z*z/distance**2 - 1) / distance**3) < 1e-6

# ---- lattice sum: direct summation against the row-by-row series ----
half = 1000
x, y = neighbours(half)
r2 = x*x + y*y
direct_sum = np.sum(r2**-1.5) + outer_tail(half)
axis_part = 2 * zeta(3)
smooth_part = 2 * np.pi**2 / 3
index = np.arange(1, 9)
j, m = np.meshgrid(index, index)
bessel_part = 16 * np.pi * np.sum(m / j * kv(1, 2*np.pi*m*j))
S = axis_part + smooth_part + bessel_part
assert abs(S - direct_sum) < 1e-6
row = np.arange(-20000, 20001)
for height in (0.6, 1.0):
    row_series = 2/height**2 + 8*np.pi/height * np.sum(index * kv(1, 2*np.pi*index*height))
    assert abs(np.sum((row**2 + height**2)**-1.5) - row_series) < 1e-7

# ---- potential step across a dipole sheet, in units of n*p/eps0 ----
sheet_height = 2.0
above = np.sum(sheet_height / (r2 + sheet_height**2)**1.5) + 1 / sheet_height**2
sheet_step = 2 * above / (4*np.pi)
assert abs(sheet_step - 1) < 3e-3   # finite patch leaves a shortfall near 0.002
del x, y, r2

# ---- stability: sums with a phase factor, scanned over wavevectors ----
x, y = neighbours(60)
r = np.hypot(x, y)
k_values = np.linspace(0, np.pi, 25)
normal_sum = np.empty((25, 25))
in_plane_sum = np.empty((25, 25))
for ix, kx in enumerate(k_values):
    for iy, ky in enumerate(k_values):
        phase = np.cos(kx*x + ky*y) / r**3
        normal_sum[ix, iy] = phase.sum()
        xx = np.sum((3*x*x/r**2 - 1) * phase)
        yy = np.sum((3*y*y/r**2 - 1) * phase)
        xy = np.sum(3*x*y/r**2 * phase)
        in_plane_sum[ix, iy] = np.linalg.eigvalsh([[xx, xy], [xy, yy]])[-1]
alternating = -S * (1 - 1/np.sqrt(2))
assert np.unravel_index(normal_sum.argmin(), (25, 25)) == (24, 24)
assert abs(normal_sum[24, 24] - alternating) < 1e-3
in_plane_max = in_plane_sum.max()

# ---- example: Cs on GaAs(001), rough typical inputs ----
side = 0.565              # nm
p0 = 0.12                 # e nm
a = 0.020                 # nm^3
dipole_height = 0.20      # nm above the dielectric boundary
charge_separation = 0.20  # nm
eps_substrate = 12.9
temperature = 300.0       # K
hop_barrier = 0.3         # eV
acceptors = 0.01          # nm^-3
band_bending = 0.5        # V

e_over_eps0 = const.e / const.epsilon_0 * 1e9          # V nm
e_nm_in_debye = const.e * 1e-9 * const.c / 1e-21
n = 1 / side**2
coupling = a * n**1.5


def affinity_drop(moment, density=n):
    return e_over_eps0 * density * moment


def moment_for(lattice_sum):
    return p0 / (1 + lattice_sum * coupling)


divisor = 1 + S * coupling
p = p0 / divisor
local_field = S * p * n**1.5 * e_over_eps0 / (4*np.pi)  # V/nm
assert 1 + alternating * coupling > 0
assert 1 - in_plane_max * coupling > 0

# ---- finite lattices with free moments, extrapolated to infinite size ----
centres = []
inverse_widths = []
for half in (50, 100):
    solution = solve_moments(np.ones((2*half + 1, 2*half + 1)), coupling, 80)
    centres.append(solution[half, half])
    inverse_widths.append(1 / (half + 0.5))
slope = (centres[0] - centres[1]) / (inverse_widths[0] - inverse_widths[1])
extrapolated = centres[1] - slope * inverse_widths[1]
assert abs(extrapolated * divisor - 1) < 1e-3   # second order in inverse width remains

# ---- density of largest affinity drop ----
n_best = (2 / (S * a))**(2/3)
search = minimize_scalar(lambda d: -d / (1 + S*a*d**1.5), bounds=(0.1, 30),
                         method="bounded", options={"xatol": 1e-8})
assert abs(search.x / n_best - 1) < 1e-4
best_drop = affinity_drop(p0 / (1 + S*a*n_best**1.5), n_best)
n_normal_limit = (1 / (-alternating * a))**(2/3)
n_in_plane_limit = (1 / (in_plane_max * a))**(2/3)
assert n_in_plane_limit < n_best < n_normal_limit

# ---- neglected: images of the neighbours in the substrate ----
beta = (eps_substrate - 1) / (eps_substrate + 1)


def potential_outside(rho, z):
    return 1/np.hypot(rho, z - 1) - beta/np.hypot(rho, z + 1)


def potential_inside(rho, z):
    return (1 - beta) / np.hypot(rho, z - 1)


for rho in (0.3, 1.0, 2.5):
    assert abs(potential_outside(rho, 0) - potential_inside(rho, 0)) < 1e-12
    slope_out = (potential_outside(rho, step) - potential_outside(rho, -step)) / (2*step)
    slope_in = (potential_inside(rho, step) - potential_inside(rho, -step)) / (2*step)
    assert abs(slope_out - eps_substrate * slope_in) < 1e-6

half = 300
x, y = neighbours(half)
r2 = x*x + y*y
h = 2 * dipole_height / side
R2 = r2 + h*h
image_sum = beta * (np.sum(R2**-1.5 - 3*h*h*R2**-2.5) + outer_tail(half))
p_image = moment_for(S + image_sum)

# ---- neglected: finite separation of the two charges ----
s = charge_separation / side
extended_sum = np.sum(2/s**2 * (1/np.sqrt(r2) - 1/np.sqrt(r2 + s*s))) + outer_tail(half)
p_extended = moment_for(extended_sum)

# ---- neglected: random half filling of the finer site lattice ----
site_side = side / np.sqrt(2)
rng = np.random.default_rng(7)
occupied = (rng.random((201, 201)) < 0.5).astype(float)
random_moments = solve_moments(occupied, a / site_side**3, 250)
inner = (slice(50, 151), slice(50, 151))
p_random = p0 * random_moments[inner].sum() / occupied[inner].sum()
p_random_mean_field = p0 / (1 + 0.5 * S * a / site_side**3)

# ---- neglected: thermal vibration in the surface plane ----
kT = const.k * temperature / const.e
stiffness = 2 * np.pi**2 * hop_barrier / site_side**2
u = np.sqrt(kT / stiffness)
x, y = neighbours(30)
nodes, weights = np.polynomial.hermite_e.hermegauss(7)
weights = weights / weights.sum()
spread = np.sqrt(2) * u / side
averaged = 0.0
for node_x, weight_x in zip(nodes, weights):
    for node_y, weight_y in zip(nodes, weights):
        shifted = np.hypot(x + spread*node_x, y + spread*node_y)
        averaged += weight_x * weight_y * np.sum(shifted**-3)
thermal_change = averaged - np.sum(np.hypot(x, y)**-3)
thermal_formula = 9 * (u/side)**2 * np.sum(np.hypot(x, y)**-5)
assert abs(thermal_formula / thermal_change - 1) < 0.05   # next order is a few per cent

# ---- neglected: nonlinear response and depletion field, orders of magnitude ----
nonlinear_order = ((p0 - p) / charge_separation)**2
depletion_field = np.sqrt(2 * acceptors * band_bending * e_over_eps0 / eps_substrate)

print(f"Lattice sum, axis part 2 zeta(3): {axis_part:.5f}")
print(f"Lattice sum, smooth part 2 pi^2/3: {smooth_part:.5f}")
print(f"Lattice sum, Bessel part: {bessel_part:.5f}")
print(f"Lattice sum S, series: {S:.5f}")
print(f"Lattice sum S, direct with tail: {direct_sum:.5f}")
print(f"Alternating normal sum: {alternating:.4f}")
print(f"Normal stability limit of a n^1.5: {-1/alternating:.4f}")
print(f"Largest in-plane sum, scanned: {in_plane_max:.2f}")
print(f"Sheet step / (n p/eps0), finite patch: {sheet_step:.4f}")
print(f"Input lattice side: {side:.3f} nm")
print(f"Input isolated moment p0: {p0:.3f} e nm = {p0*e_nm_in_debye:.2f} D")
print(f"Input polarisability volume a: {a:.3f} nm^3")
print(f"e/eps0: {e_over_eps0:.4f} V nm")
print(f"Density n: {n:.4f} nm^-2 = {n*1e14:.3e} cm^-2")
print(f"a n^1.5: {coupling:.5f}")
print(f"Divisor: {divisor:.4f}")
print(f"Moment p: {p:.5f} e nm = {p*e_nm_in_debye:.3f} D")
print(f"Opposing local field: {local_field*10:.1f} MV/cm")
print(f"Affinity drop without depolarisation: {affinity_drop(p0):.3f} eV")
print(f"Affinity drop with depolarisation: {affinity_drop(p):.3f} eV")
print(f"Centre p/p0, 101 x 101 island: {centres[0]:.5f}")
print(f"Centre p/p0, 201 x 201 island: {centres[1]:.5f}")
print(f"Centre p/p0, extrapolated: {extrapolated:.5f}")
print(f"p/p0 from the formula: {1/divisor:.5f}")
print(f"Density of largest affinity drop: {n_best:.3f} nm^-2")
print(f"Largest affinity drop in formula: {best_drop:.3f} eV")
print(f"Density limit, normal stability: {n_normal_limit:.3f} nm^-2")
print(f"Density limit, in-plane, isotropic a: {n_in_plane_limit:.3f} nm^-2")
print(f"In-plane stiffness left in example: {1 - in_plane_max*coupling:.3f}")
print(f"Input dipole height: {dipole_height:.2f} nm")
print(f"Input substrate permittivity: {eps_substrate:.1f}")
print(f"Image factor beta: {beta:.4f}")
print(f"Image addition to S: {image_sum:.3f}")
print(f"Divisor with neighbour images: {p0/p_image:.3f}")
print(f"Affinity drop with neighbour images: {affinity_drop(p_image):.3f} eV")
print(f"Input charge separation: {charge_separation:.2f} nm")
print(f"Lattice sum for extended dipoles: {extended_sum:.3f}")
print(f"Affinity drop, extended dipoles: {affinity_drop(p_extended):.3f} eV")
print(f"Mean p/p0, random half filling: {p_random/p0:.3f}")
print(f"Mean-field p/p0, random half filling: {p_random_mean_field/p0:.3f}")
print(f"Affinity drop, random half filling: {affinity_drop(p_random):.2f} eV")
print(f"Input temperature: {temperature:.0f} K")
print(f"Input hopping barrier: {hop_barrier:.2f} eV")
print(f"Thermal displacement per axis: {u:.4f} nm")
print(f"Thermal change of S: {100*thermal_change/S:.2f} %")
print(f"Nonlinear response, rough order: {100*nonlinear_order:.0f} %")
print(f"Input acceptor density: {acceptors*1e21:.1e} cm^-3")
print(f"Input band bending: {band_bending:.2f} V")
print(f"Depletion field at surface: {depletion_field*10:.2f} MV/cm")
print("OK")
```

It prints:

```
Lattice sum, axis part 2 zeta(3): 2.40411
Lattice sum, smooth part 2 pi^2/3: 6.57974
Lattice sum, Bessel part: 0.04977
Lattice sum S, series: 9.03362
Lattice sum S, direct with tail: 9.03362
Alternating normal sum: -2.6459
Normal stability limit of a n^1.5: 0.3779
Largest in-plane sum, scanned: 5.10
Sheet step / (n p/eps0), finite patch: 0.9982
Input lattice side: 0.565 nm
Input isolated moment p0: 0.120 e nm = 5.76 D
Input polarisability volume a: 0.020 nm^3
e/eps0: 18.0951 V nm
Density n: 3.1326 nm^-2 = 3.133e+14 cm^-2
a n^1.5: 0.11089
Divisor: 2.0017
Moment p: 0.05995 e nm = 2.879 D
Opposing local field: 43.2 MV/cm
Affinity drop without depolarisation: 6.802 eV
Affinity drop with depolarisation: 3.398 eV
Centre p/p0, 101 x 101 island: 0.50264
Centre p/p0, 201 x 201 island: 0.50112
Centre p/p0, extrapolated: 0.49958
p/p0 from the formula: 0.49957
Density of largest affinity drop: 4.967 nm^-2
Largest affinity drop in formula: 3.595 eV
Density limit, normal stability: 7.095 nm^-2
Density limit, in-plane, isotropic a: 4.582 nm^-2
In-plane stiffness left in example: 0.435
Input dipole height: 0.20 nm
Input substrate permittivity: 12.9
Image factor beta: 0.8561
Image addition to S: 2.821
Divisor with neighbour images: 2.315
Affinity drop with neighbour images: 2.939 eV
Input charge separation: 0.20 nm
Lattice sum for extended dipoles: 8.595
Affinity drop, extended dipoles: 3.483 eV
Mean p/p0, random half filling: 0.434
Mean-field p/p0, random half filling: 0.414
Affinity drop, random half filling: 2.95 eV
Input temperature: 300 K
Input hopping barrier: 0.30 eV
Thermal displacement per axis: 0.0264 nm
Thermal change of S: 1.13 %
Nonlinear response, rough order: 9 %
Input acceptor density: 1.0e+19 cm^-3
Input band bending: 0.50 V
Depletion field at surface: 1.18 MV/cm
OK
```
